Analytic forces and virial of the Tersoff potential

1. Premises and conventions

Consider classical atoms of one species at positions x_a, no two of which coincide. For two atoms i and j define

R_ij = x_j − x_i,   r_ij = |R_ij|,   e_ij = R_ij/r_ij,

so that the unit vector e_ij points from i to j. The angle θ_ijk at atom i between the directions to j and to k is given by cos θ_ijk = e_ij·e_ik. A prime denotes the derivative of a function with respect to its argument, and ∇_a is the gradient with respect to x_a with all other atoms held fixed.

The potential energy is taken to have the Tersoff form, a sum over ordered pairs:

E = Σ_i Σ_(j≠i) U_ij,   U_ij = ½ f_c(r_ij) [V_R(r_ij) − b(ζ_ij) V_A(r_ij)].   (1)

We call U_ij the term of the directed bond i→j. Each pair of atoms appears twice, as i→j and as j→i. The repulsive and attractive functions are both positive, the attraction being carried by the minus sign in (1):

V_R(r) = A exp(−λr),   V_A(r) = B exp(−μr).   (2)

The bond order is

b(ζ) = (1 + βⁿζⁿ)^(−1/(2n)),   (3)

and its argument is a weighted count of the other neighbours k of atom i, which we call the third atoms of the bond:

ζ_ij = Σ_(k≠i,j) f_c(r_ik) g(cos θ_ijk) w(r_ij − r_ik).   (4)

The angular and radial weights are

g(y) = 1 + c²/d² − c²/[d² + (y − h)²],   w(s) = exp(κ³s³).   (5)

The cutoff function f_c equals 1 for r ≤ r_c − D and 0 for r ≥ r_c + D, and between these radii

f_c(r) = ½ − ½ sin[π(r − r_c)/(2D)].   (6)

The constants A, B, λ, μ, β, κ, c, d and D are positive, h is real, r_c > D, and n > ½. Since g ≥ 1, w > 0 and f_c ≥ 0, we have ζ_ij ≥ 0, with equality when no third atom lies within r_c + D of atom i. The sum ζ_ij is built from the surroundings of i and ζ_ji from those of j, so U_ij and U_ji are separate terms.

For a finite cluster all sums run over all atoms. For a periodic system E is the energy per cell: i runs over the atoms of one cell, while j and k run over all atoms, each periodic image being counted as a separate atom at its own position.

Differentiation is linear, so it suffices to find the forces and the virial of one term U_ij and then to add the terms.

2. Derivatives of the scalar functions

From (2), V_R′ = −λV_R and V_A′ = −μV_A. In (3) the outer power gives the factor −1/(2n) and lowers the exponent by one, and the inner function has the derivative nβⁿζ^(n−1). The factors n cancel, so that for ζ > 0

b′(ζ) = −½ βⁿ ζ^(n−1) (1 + βⁿζⁿ)^(−1 − 1/(2n)).   (7)

This is negative: an increase of ζ weakens the attraction. From (5),

g′(y) = 2c²(y − h)/[d² + (y − h)²]²,   w′(s) = 3κ³s² w(s).   (8)

Between the two cutoff radii, (6) gives

f_c′(r) = −[π/(4D)] cos[π(r − r_c)/(2D)],

and elsewhere f_c′ = 0. The cosine vanishes at r = r_c ± D, so f_c′ is continuous. Between the radii the product f_c(1 − f_c) is one quarter of the square of the same cosine, and elsewhere it is zero. Hence, for all r,

(f_c′)² = [π/(2D)]² f_c (1 − f_c).   (9)

3. Derivatives of lengths and angles

For any vector R with length r and direction e, differentiating r² = R·R gives r dr = R·dR. Differentiating e = R/r then gives de = dR/r − R dr/r². Thus

dr = e·dR,   de = [dR − e (e·dR)]/r.   (10)

Fix the bond i→j and abbreviate θ_ijk to θ_k. The product rule gives d cos θ_k = e_ik·de_ij + e_ij·de_ik. Inserting (10) for both unit vectors and using e_ij·e_ik = cos θ_k, we find

d cos θ_k = (e_ik − cos θ_k e_ij)·dR_ij/r_ij + (e_ij − cos θ_k e_ik)·dR_ik/r_ik.   (11)

Moving atom j alone makes dR_ij = dx_j and dR_ik = 0. Moving atom k alone makes dR_ik = dx_k and dR_ij = 0. Therefore

∇_j cos θ_k = (e_ik − cos θ_k e_ij)/r_ij,
∇_k cos θ_k = (e_ij − cos θ_k e_ik)/r_ik.   (12)

The scalar product of the second vector with e_ik is zero, and its length is sin θ_k/r_ik. It is thus perpendicular to the line from i to k, and the same holds for the first vector and the line from i to j. Both vanish for three collinear atoms, so that such a configuration needs no separate treatment.

4. The forces of one bond term

Let ζ_ij > 0; the case ζ_ij = 0 is treated in Section 5. Regard U_ij first as a function of the two variables r_ij and ζ_ij, and write

dU_ij = −q dr_ij − p dζ_ij.   (13)

Differentiating (1) with respect to each variable at a fixed value of the other gives

q = ½ f_c (λV_R − μbV_A) − ½ f_c′ (V_R − bV_A),
p = ½ f_c V_A b′(ζ_ij),   (14)

where f_c, f_c′, V_R and V_A are taken at r_ij and b at ζ_ij. The coefficient q is the force along the bond at fixed bond order, counted positive when it is repulsive. The coefficient p is an energy, and p ≤ 0 by (7).

Each summand of (4) depends on the three variables r_ij, r_ik and cos θ_k, so

dζ_ij = Σ_k (X_k dr_ij + Y_k dr_ik + Z_k d cos θ_k),   (15)

with the partial derivatives

X_k = f_c(r_ik) g w′,
Y_k = f_c′(r_ik) g w − f_c(r_ik) g w′,
Z_k = f_c(r_ik) g′ w.   (16)

Here g and g′ are taken at cos θ_k, and w and w′ at r_ij − r_ik. The minus sign in Y_k arises because r_ik enters the argument of w negatively.

Now insert (15) into (13), replace dr_ij and dr_ik by (10) and d cos θ_k by (11), and collect the coefficients of dR_ij and of each dR_ik. The result has the form

dU_ij = −F_j·dR_ij − Σ_k F_k·dR_ik.   (17)

Since dR_ij = dx_j − dx_i and dR_ik = dx_k − dx_i, the vectors F_j and F_k are the forces −∇_j U_ij and −∇_k U_ij. The force of the bond on a third atom is

F_k = ½ f_c(r_ij) V_A(r_ij) b′(ζ_ij) ∇_k ζ_ij
    = p [Y_k e_ik + Z_k (e_ij − cos θ_k e_ik)/r_ik].   (18)

The force on the end atom j contains the direct term as well, and it receives a contribution from every third atom:

F_j = q e_ij + p ∇_j ζ_ij
    = q e_ij + p Σ_k [X_k e_ij + Z_k (e_ik − cos θ_k e_ij)/r_ij].   (19)

The displacement dx_i enters every difference vector in (17) with a minus sign. Reading off its coefficient gives

F_i = −F_j − Σ_k F_k.   (20)

The forces of each bond term therefore add to zero.

Because p ≤ 0, the force (18) points down the gradient of ζ_ij: a third atom is pushed in the direction that raises the bond order. By (8) and (16), Z_k has the sign of cos θ_k − h. The angular part of (18) accordingly acts to move cos θ_k towards h.

Let F_a^(ij) denote the force that the term U_ij exerts on atom a. An atom can be the first atom of a bond, its end atom or one of its third atoms, so the total force on it is

F_a^tot = Σ_(j≠a) F_a^(aj) + Σ_(i≠a) F_a^(ia) + Σ_(i≠a) Σ_(j≠i,a) F_a^(ij).   (21)

The three sums are evaluated with (20), (19) and (18), respectively. In a periodic system an atom moves together with its images, so a force that a term exerts on an image is added to the force on the corresponding atom of the cell. The last two sums involve the neighbours of the neighbours of a. The force on an atom thus depends on positions up to a distance 2(r_c + D) away.

5. A bond without third atoms

For n < 1 the factor ζ^(n−1) in (7) diverges as ζ → 0. This limit is reached when the last third atom leaves the cutoff sphere of atom i, and we must examine the products p∇ζ_ij there.

Near such a configuration g, g′, w, w′ and the inverse distances are bounded, and w is bounded away from zero. All summands of (4) are non-negative and g ≥ 1, so each f_c(r_ik) is at most ζ_ij/w. By (16), X_k and Z_k are then at most of order ζ_ij. By (9), |f_c′| ≤ [π/(2D)] √f_c, so Y_k is at most of order √ζ_ij. Finally, (7) gives |b′| ≤ ½βⁿζ^(n−1). Every term of (18) and (19) that contains p is therefore at most of order ζ_ij^(n − 1/2), and it tends to zero under the premise n > ½.

Starting from ζ_ij = 0 itself, a displacement of size δ produces a ζ_ij of order δ² at most, because f_c and f_c′ both vanish at the outer radius. By (3) the bond order then changes by an amount of order δ^(2n) at most, whose derivative at δ = 0 is zero for n > ½.

The forces are thus continuous. At ζ_ij = 0 they are obtained by putting b = 1 and omitting the terms that contain p.

6. The virial

Let every position undergo the homogeneous deformation x → x + εx, where ε is an arbitrary small matrix. In a periodic system the cell vectors are deformed in the same way. Every difference vector, including one that leads to an image, then changes by dR = εR. We define the virial tensor W by the first-order change of the energy:

dE = −tr(εW).   (22)

For atoms at rest in a cell of volume Ω, the stress σ is defined by dE = Ω tr(εσ), with tension counted positive. Hence σ = −W/Ω, and the pressure is P = (1/3) tr W/Ω.

Write R ⊗ F for the matrix that maps a vector v to R (F·v). Then F·(εR) = tr[ε (R ⊗ F)]. Putting dR = εR into (17) and comparing with (22), we obtain

W = Σ_i Σ_(j≠i) W_ij,   W_ij = R_ij ⊗ F_j + Σ_k R_ik ⊗ F_k,   (23)

where F_j and F_k are the forces (19) and (18) of the term U_ij. The virial requires no derivative beyond those already formed for the forces.

By (20), the same term can be written as

W_ij = x_i ⊗ F_i + x_j ⊗ F_j + Σ_k x_k ⊗ F_k.

For a finite cluster, collecting all contributions to each atom gives W = Σ_a x_a ⊗ F_a^tot. In a periodic system an atom and its images receive their forces at different positions, and this collection cannot be made. Equation (23) contains difference vectors alone and holds in both cases.

Inserting (18) and (19) into (23), the lengths in the denominators of the angular terms cancel against those in R_ij and R_ik:

W_ij = r_ij (q + p Σ_k X_k) e_ij ⊗ e_ij + p Σ_k r_ik Y_k e_ik ⊗ e_ik
    + p Σ_k Z_k [e_ij ⊗ e_ik + e_ik ⊗ e_ij − cos θ_k (e_ij ⊗ e_ij + e_ik ⊗ e_ik)].   (24)

This matrix is symmetric. The antisymmetric part of R ⊗ F has the components of ½ R × F, so the symmetry means that R_ij × F_j + Σ_k R_ik × F_k = 0. Each bond term exerts zero total torque as well as zero total force.

The trace of the square bracket in (24) is 2 cos θ_k − 2 cos θ_k = 0. Therefore

tr W_ij = r_ij q + p Σ_k (r_ij X_k + r_ik Y_k).   (25)

The angular forces do not contribute to the pressure, in agreement with the fact that a uniform dilation leaves all angles unchanged.

Equations (18) to (21) and (23) are the required forces and virial. With the rule of Section 5, they hold for the energy (1) to (6) with n > ½ in every configuration without coinciding atoms.

7. The perfect diamond lattice

Let t_1, …, t_4 be unit vectors towards the corners of a regular tetrahedron, so that t_a·t_m = −1/3 for a ≠ m. In the diamond lattice with bond length r, an atom of one sublattice has its neighbours at the relative positions r t_a, and an atom of the other at −r t_a. Second neighbours are r|t_a − t_m| = √(8/3) r apart. The cubic cell has the edge 4r/√3 and holds eight atoms, so the volume per atom is Ω_0 = 8r³/(3√3).

Suppose that r < r_c − D and √(8/3) r > r_c + D. Every bond then has three third atoms, with f_c = 1, f_c′ = 0, w = 1 and w′ = 0. It follows that X_k = Y_k = 0, and that all bonds share the values

ζ_0 = 3·g(−1/3),   b_0 = b(ζ_0).

Four directed bonds start at each atom, so by (25) the trace of the virial per atom is 4rq = 2r(λV_R − μb_0V_A). One third of this, divided by Ω_0, gives

P = √3 (λV_R − μb_0V_A)/(4r²).   (26)

The pressure vanishes at the bond length r_0 for which λV_R = μb_0V_A. Since Ω_0 is proportional to r³, the bulk modulus is K = −(r/3) dP/dr. At r_0 the bracket in (26) is zero, so the derivative of 1/r² drops out. The derivative of the bracket is −λ²V_R + μ²b_0V_A = −λ(λ − μ)V_R. Hence K = λ(λ − μ)V_R(r_0)/(4√3 r_0), which is positive for λ > μ. Solving the two conditions for the amplitudes gives

A = 4√3 r_0 K exp(λr_0)/[λ(λ − μ)],   B = [λA/(μb_0)] exp[−(λ − μ)r_0].   (27)

The virial of one site, Σ_j W_ij, is invariant under the rotations of the tetrahedron and is therefore a multiple of the unit matrix. At r_0 its trace is zero. A site whose four neighbours are in their ideal relative positions thus contributes nothing to W.

8. Illustration: a displaced atom in diamond silicon

We model silicon with the following assumed parameters: λ = 2.5 Å⁻¹, μ = 1.75 Å⁻¹, κ = 1.5 Å⁻¹, β = 10⁻⁶, n = 0.8, c = 10⁵, d = 16, h = −0.6, r_c = 2.8 Å, D = 0.2 Å and r_0 = 2.35 Å. The energy scale is set by the elastic constants of silicon, C11 = 165.64 GPa and C12 = 63.94 GPa (compiled values, Oses 2018). For a cubic crystal they give K = (C11 + 2C12)/3 = 97.8 GPa. With b_0 = 0.9617, equation (27) yields A = 1888 eV and B = 481.3 eV. All results below belong to this model.

Take a periodic cube of 2 × 2 × 2 cubic cells, with 64 atoms and the volume Ω = 1279 Å³. Choose the z axis along t_1, a [111] direction. Atom 0 has its lattice site at the origin, and its neighbours a = 1, …, 4 lie at r_0 t_a. The further neighbours of atom a lie at r_0(t_a − t_m) with m ≠ a and are labelled (a,m). Displace atom 0 by u = 0.2 Å along z, towards atom 1, and hold all other atoms fixed.

The bond to atom 1 shortens to r_01 = r_0 − u = 2.15 Å. The other three bonds lengthen to

r_02 = (r_0² + 2r_0u/3 + u²)^(1/2) = 2.424 Å.

Both lengths are below r_c − D. Every second neighbour remains at least √(8/3) r_0 − u = 3.64 Å away, which exceeds r_c + D. Each atom thus keeps its four neighbours, with f_c = 1 and f_c′ = 0.

Scalar products of the bond vectors give the cosines at atom 0:

cos θ_012 = −(r_0/3 + u)/r_02 = −0.406,
cos θ_023 = (u² + 2r_0u/3 − r_0²/3)/r_02² = −0.253.

At atom 2, the cosine between the directions to 0 and to (2,1) equals cos θ_012, and that between the directions to 0 and to (2,3) is (u − r_0)/(3r_02) = −0.296. The angles at atom 1 remain tetrahedral.

As an example of (18), take the bond from atom 2 to atom (2,1), with atom 0 as the third atom k. Here e_ij = −t_1, so the z component of e_ik is −cos θ_k, and

F_k,z = −p (Y_k cos θ_k + Z_k sin²θ_k/r_02).

Equations (14) and (16) give p = −3.70 × 10⁻⁶ eV, Y_k = −319 Å⁻¹ and Z_k = 5.92 × 10⁴, so that F_k,z = 0.0759 eV/Å. This force points along the displacement: cos θ_k is larger than h, and moving atom 0 further lowers it.

The terms that contain atom 0 are the twenty directed bonds starting at atoms 0 to 4. All other sites are undisturbed, and by Section 7 they add nothing to the virial. The threefold axis along z and the mirror planes through it sort the twenty terms into seven classes. Within a class, the z component of the force on atom 0, the zz element of the virial and its trace are the same for every term. In the table the last three columns are summed over the terms of the class.

Bond | Terms | Role of atom 0 | b | F_z (eV/Å) | W_zz (eV) | tr W (eV)
0→1 | 1 | i | 0.9777 | -0.918 | 3.145 | 2.956
0→2 | 3 | i | 0.9528 | -0.948 | -0.806 | -1.906
1→0 | 1 | j | 0.9624 | -1.450 | 3.489 | 3.269
2→0 | 3 | j | 0.9603 | -0.511 | -0.779 | -2.228
1→(1,2) | 3 | k | 0.9614 | -0.048 | -0.156 | 0.003
2→(2,1) | 3 | k | 0.9663 | 0.228 | 0.523 | -0.227
2→(2,3) | 6 | k | 0.9588 | -0.351 | -0.639 | 0.281

The transverse forces on atom 0 cancel by the threefold symmetry. The total force is F_z = −3.9973 eV/Å, directed back towards the lattice site. The terms in q supply −3.57 eV/Å of it, and the terms in p, which come from the variation of the bond orders, supply −0.427 eV/Å. The latter figure includes −0.171 eV/Å from the twelve bonds of which atom 0 is a third atom.

By the same symmetry the virial is diagonal, with W_xx = W_yy = (tr W − W_zz)/2. The sums are W_zz = 4.7785 eV and W_xx = −1.3145 eV.

These values can be checked against the energy itself. The displacement raises the sum of the twenty terms by 0.368 eV. A central difference of this sum with respect to u, with the step 0.0001 Å, gives the force −3.9973 eV/Å. Central differences with strains of ±0.0001, applied along z and then equally along x and y, give through (22) the values W_zz = 4.7785 eV and W_xx = −1.3145 eV. All three agree with the analytic results.

The stress of the cell, σ = −W/Ω, has the components σ_zz = −0.599 GPa and σ_xx = σ_yy = 0.165 GPa. The displaced atom puts the cell under compression along the shortened bond and under tension in the plane perpendicular to it.